**Scheduler test of Amdahl's law at half efficiency**

For a job of fixed size with serial share s of its one-core time, the parallel efficiency on N cores is E(N) = 1/[1 + s(N − 1)], which equals one half at N = 1 + 1/s. The program hands single tasks to cores, counts wall time and idle core-time, and compares them with this law. In exact fractions it asserts the law and its steady fall for 1 to 60 cores, and the first crossing of one half at 51 cores for s = 0.02. It also asserts that idle and useful core-time are equal there. With 20,000 unequal tasks per iteration, the efficiency differs from the law by at most 4.1 × 10⁻⁴ (absolute) at the eight core counts tried. The output shows a speedup of 25.5 and a charge of 20 core-hours for 10 core-hours of useful work. Estimates of indivisible tasks, communication, clock frequency and memory bandwidth, each taken alone with rough or round parameters, give efficiencies between 0.387 and 0.495 at 51 cores. The communication estimate counts one pass through a doubling tree per collective, and the clock estimate keeps the serial part at the higher clock. The bandwidth estimate assumes that all cores do their memory-limited work at the same time; with scattered phases the loss can vanish.

## Numerical verification

```python
"""
Result under test: for a fixed-size job whose serial share of the one-core
time is s, the parallel efficiency is E(N) = 1 / (1 + s (N - 1)), which
equals one half at N = 1 + 1/s, that is at 51 cores for s = 0.02.

Symbols: N = number of cores, T1 = one-core time, T(N) = wall time,
speedup = T1 / T(N), efficiency E = speedup / N.
The independent road is a scheduler that hands single tasks to cores and
counts the wall time and the idle core-time. Times are in seconds.
"""
from fractions import Fraction
import heapq
import math
import numpy as np
from scipy.optimize import brentq


def schedule(cores, serial_time, tasks):
    """Serial part on one core, then each task goes to the first free core.
    Returns the wall time and the idle core-time."""
    free_at = [serial_time] * cores
    for duration in tasks:
        heapq.heapreplace(free_at, free_at[0] + duration)
    end = max(free_at)
    idle = (cores - 1) * serial_time + sum(end - t for t in free_at)
    return end, idle


def amdahl_efficiency(cores, share):
    return 1 / (1 + share * (cores - 1))


# Model run: equal self-consistency iterations
iterations = 20
serial = Fraction(36)
parallel = Fraction(1764)
one_core = serial + parallel
s = serial / one_core
n_half = 1 + 1 / s
assert s == Fraction(2, 100)
assert n_half == 51
N = int(n_half)


def even_run(cores):
    """Parallel work cut into equal tasks, two for each core."""
    count = 2 * cores
    return schedule(cores, serial, [parallel / count] * count)


# Exact arithmetic: law, steady fall and first crossing of one half
efficiencies = []
for cores in range(1, 61):
    wall, idle = even_run(cores)
    eff = one_core / (cores * wall)
    assert eff == amdahl_efficiency(cores, s)
    assert idle == (cores - 1) * serial
    efficiencies.append(eff)
assert all(b < a for a, b in zip(efficiencies, efficiencies[1:]))
first = next(i + 1 for i, e in enumerate(efficiencies) if e <= Fraction(1, 2))
assert first == N and efficiencies[N - 1] == Fraction(1, 2)

wall_half, idle_half = even_run(N)
assert idle_half == one_core

# Ceiling of the speedup, approached from below with very many cores
many = 5100
speedup_many = one_core / even_run(many)[0]
assert 0.99 / s < speedup_many < 1 / s

# A fixed list of unequal tasks, not fitted to any core count.
# List scheduling can exceed the even split by at most one longest task.
rng = np.random.default_rng(7)
weights = rng.uniform(0.5, 1.5, 20000)
uneven = (weights * float(parallel) / weights.sum()).tolist()
largest_deviation = 0.0
for cores in (1, 2, 10, 25, 50, 51, 52, 100):
    wall, _ = schedule(cores, float(serial), uneven)
    ideal = float(one_core) / (cores * amdahl_efficiency(cores, float(s)))
    assert ideal - 1e-6 <= wall <= ideal + max(uneven) + 1e-6
    eff = float(one_core) / (cores * wall)
    deviation = abs(eff - amdahl_efficiency(cores, float(s)))
    largest_deviation = max(largest_deviation, deviation)
assert largest_deviation < 2e-3

# Sensitivity to the serial share: root of the efficiency from wall times
sensitivity = {}
for share in (0.015, 0.020, 0.025):
    root = brentq(lambda n: 1 / (n * (share + (1 - share) / n)) - 0.5, 1, 1000)
    assert abs(root - (1 + 1 / share)) < 1e-6
    sensitivity[share] = root

# Neglected effect: indivisible equal tasks
task_efficiency = {}
for count in (64, 1000):
    wall, _ = schedule(N, serial, [parallel / count] * count)
    rounds = math.ceil(count / N)
    assert wall == serial + rounds * parallel / count
    task_efficiency[count] = float(one_core / (N * wall))

# Neglected effect: collective communication, one pass through a doubling tree
latency = 2e-6
message_bytes = 16e6
link_rate = 10e9
collectives = 100
holders, stages = 1, 0
while holders < N:
    holders *= 2
    stages += 1
comm_time = collectives * stages * (latency + message_bytes / link_rate)
comm_efficiency = float(one_core) / (N * (float(wall_half) + comm_time))

# Neglected effect: lower clock when all cores are busy.
# The serial part keeps the higher clock, as if the waiting cores sleep.
clock_one, clock_all = 3.5, 2.8
clock_wall = float(serial) + float(parallel) / N * clock_one / clock_all
clock_efficiency = float(one_core) / (N * clock_wall)

# Neglected effect: memory bandwidth shared by the cores of one node,
# if all of them do their memory-limited work at the same time
memory_share = 0.3
core_rate, node_rate = 12.0, 300.0


def bandwidth_efficiency(cores):
    volume = memory_share * float(parallel) * core_rate
    memory_time = volume / min(cores * core_rate, node_rate)
    compute_time = (1 - memory_share) * float(parallel) / cores
    wall = float(serial) + compute_time + memory_time
    return float(one_core) / (cores * wall)


saturation = node_rate / core_rate
bandwidth_first = next(n for n in range(1, 200)
                       if bandwidth_efficiency(n) <= 0.5)
share = float(s)
bandwidth_root = ((2 - (1 - memory_share) * (1 - share))
                  / (share + memory_share * (1 - share) / saturation))
assert bandwidth_root > saturation
assert math.ceil(bandwidth_root) == bandwidth_first

for value in (*task_efficiency.values(), comm_efficiency,
              clock_efficiency, bandwidth_efficiency(N)):
    assert value < 0.5

# Output
hour = 3600
print("INPUTS OF THE MODEL RUN")
print(f"iterations: {iterations}")
print(f"one-core time per iteration: {float(one_core):.0f} s")
print(f"serial part per iteration: {float(serial):.0f} s")
print(f"parallel part per iteration: {float(parallel):.0f} s")
print(f"serial share s: {float(s):.3f}")
print(f"one-core time of the run: {float(iterations*one_core/hour):.2f} h")
print("SCHEDULED RUN: cores, wall time (s), speedup, efficiency")
for cores in (1, 2, 10, 25, 50, 51, 52, 100, 200):
    wall, _ = even_run(cores)
    gain = one_core / wall
    print(f"{cores:4d} {float(iterations*wall):10.2f} "
          f"{float(gain):8.3f} {float(gain/cores):8.4f}")
print("AT HALF EFFICIENCY")
print(f"core count 1 + 1/s: {float(n_half):.0f}")
print(f"first core count with efficiency <= 1/2, scheduler: {first}")
print(f"wall time per iteration: {float(wall_half):.3f} s")
print(f"parallel part of that wall time: {float(wall_half-serial):.3f} s")
print(f"serial part of the wall time: {float(100*serial/wall_half):.1f} %")
print(f"charged: {float(iterations*N*wall_half/hour):.2f} core-hours")
print(f"idle: {float(iterations*idle_half/hour):.2f} core-hours")
print(f"speedup ceiling 1/s: {float(1/s):.1f}")
print(f"speedup on {many} cores: {float(speedup_many):.2f}")
print(f"unequal tasks, largest efficiency error: {largest_deviation:.1e}")
print("SENSITIVITY: serial share, half-efficiency core count")
for share_value, root in sensitivity.items():
    print(f"{share_value:.3f} {root:8.2f}")
print(f"NEGLECTED EFFECTS, each alone, efficiency at {N} cores")
for count, value in task_efficiency.items():
    print(f"{count} indivisible tasks per iteration: {value:.4f}")
print(f"communication stages per collective: {stages}")
print(f"communication time per iteration: {comm_time:.3f} s")
print(f"with communication: {comm_efficiency:.4f}")
print(f"with clock {clock_all} instead of {clock_one} GHz: "
      f"{clock_efficiency:.4f}")
print(f"cores that saturate the memory: {saturation:.0f}")
print(f"with shared memory bandwidth: {bandwidth_efficiency(N):.4f}")
print(f"half-efficiency point with shared bandwidth: {bandwidth_root:.2f}")
print(f"first whole core count at or below 1/2 there: {bandwidth_first}")
print("every check passed")
```

Running it gives:

```
INPUTS OF THE MODEL RUN
iterations: 20
one-core time per iteration: 1800 s
serial part per iteration: 36 s
parallel part per iteration: 1764 s
serial share s: 0.020
one-core time of the run: 10.00 h
SCHEDULED RUN: cores, wall time (s), speedup, efficiency
   1   36000.00    1.000   1.0000
   2   18360.00    1.961   0.9804
  10    4248.00    8.475   0.8475
  25    2131.20   16.892   0.6757
  50    1425.60   25.253   0.5051
  51    1411.76   25.500   0.5000
  52    1398.46   25.743   0.4950
 100    1072.80   33.557   0.3356
 200     896.40   40.161   0.2008
AT HALF EFFICIENCY
core count 1 + 1/s: 51
first core count with efficiency <= 1/2, scheduler: 51
wall time per iteration: 70.588 s
parallel part of that wall time: 34.588 s
serial part of the wall time: 51.0 %
charged: 20.00 core-hours
idle: 10.00 core-hours
speedup ceiling 1/s: 50.0
speedup on 5100 cores: 49.52
unequal tasks, largest efficiency error: 4.1e-04
SENSITIVITY: serial share, half-efficiency core count
0.015    67.67
0.020    51.00
0.025    41.00
NEGLECTED EFFECTS, each alone, efficiency at 51 cores
64 indivisible tasks per iteration: 0.3873
1000 indivisible tasks per iteration: 0.4951
communication stages per collective: 6
communication time per iteration: 0.961 s
with communication: 0.4933
with clock 2.8 instead of 3.5 GHz: 0.4454
cores that saturate the memory: 25
with shared memory bandwidth: 0.4337
half-efficiency point with shared bandwidth: 41.37
first whole core count at or below 1/2 there: 42
every check passed
```
